Burstein–Moss Shift for Parabolic Electron and Hole Bands at Zero Temperature

**A case that can be seen through**

Take a semiconductor whose conduction and valence bands are mirror images. At wavevector k the conduction state lies an energy x above the conduction minimum, and the valence state at the same k lies the same energy x below the valence maximum. If the gap is E_g, lifting an electron straight up from one band to the other costs E_g + 2x.

In the undoped crystal at zero temperature the cheapest transition has x = 0 and costs E_g. Now let donors fill the conduction band up to x = E_F. The Pauli principle forbids an electron to enter a filled state, so every transition with x < E_F is blocked. The cheapest one left has x = E_F, and absorption starts at E_g + 2E_F.

One E_F is the height of the first empty conduction state. The other is the depth of the valence state from which the electron comes. The valence band is full throughout: its contribution arises because light couples states of nearly equal k, and at the k of the first empty state the valence band has already dropped below its top. With unequal masses the two parts differ, and the theorem gives both.

**Assumptions and conventions**

Energies are measured from the valence maximum. Both masses are positive, and k = |**k**|.

(A1) The gap is direct, and both bands are isotropic and parabolic about the same point:

E_c(k) = E_g + ħ²k²/(2m_e)

E_v(k) = −ħ²k²/(2m_h)

(A2) Each band holds two electrons, one per spin, at each **k**. The temperature is zero, the valence band is full, and a density n of free electrons occupies the lowest conduction states.

(A3) The bands are rigid: filling does not change E_g, m_e or m_h, and the excited electron and the hole left behind do not interact.

(A4) Absorption conserves **k** and spin, the photon wavevector is neglected, and the matrix element is not zero at the edge.

The energy E_F is measured from the conduction minimum, so the Fermi level lies at E_g + E_F on the scale used here. The reduced mass m_r is defined by

1/m_r = 1/m_e + 1/m_h

**Theorem.** Under (A1) to (A4), in the limit of a large crystal, absorption between the two bands begins at

E_opt = E_g + (ħ²k_F²/2)(1/m_e + 1/m_h), with k_F = (3π²n)^(1/3)

Equivalently, the shift Δ = E_opt − E_g is

Δ = ħ²(3π²n)^(2/3)/(2m_r) = E_F(1 + m_e/m_h)

The proof needs the radius of the filled region and the cost of a vertical transition.

**Lemma 1 (filling).** The occupied conduction states form a sphere of radius k_F = (3π²n)^(1/3), and E_F = ħ²k_F²/(2m_e).

Proof. Put the crystal in a cube of side L with periodic boundary conditions. Each component of **k** is then an integer multiple of 2π/L, so there is one **k** in each volume (2π/L)³ of wavevector space. Since E_c depends on k alone and rises with it, the lowest states fill a sphere. With two spins, the number of electrons is

N = 2 · (4πk_F³/3) / (2π/L)³

Dividing by L³ and using (2π)³ = 8π³ gives

n = 8πk_F³/(3 · 8π³) = k_F³/(3π²)

Solving for k_F proves the first claim. The highest filled state has energy E_c(k_F) = E_g + ħ²k_F²/(2m_e), which proves the second. For a finite box the sphere is slightly ragged; the relative error vanishes as L grows. ∎

**Lemma 2 (vertical cost).** A transition at wavevector k costs W(k) = E_g + ħ²k²/(2m_r).

Proof. The electron leaves a state of energy E_v(k) and enters one of energy E_c(k). Hence

W(k) = E_c(k) − E_v(k)

W(k) = E_g + ħ²k²/(2m_e) − [−ħ²k²/(2m_h)]

W(k) = E_g + (ħ²k²/2)(1/m_e + 1/m_h)

The two minus signs make the valence term positive. The last bracket is 1/m_r. ∎

**Proof of the theorem.** A transition needs a filled initial state and an empty final state. By (A2) all valence states are filled, so the first condition excludes nothing. By Lemma 1 the second excludes every k < k_F. By Lemma 2 the cost W(k) rises with k, so its smallest value over the allowed region is reached at the boundary:

E_opt = W(k_F) = E_g + ħ²k_F²/(2m_r)

Inserting k_F² = (3π²n)^(2/3) gives the first form of Δ. For the second, separate the two terms:

Δ = ħ²k_F²/(2m_e) + ħ²k_F²/(2m_h) = E_F + E_F m_e/m_h ∎

**Remark 1 (limits).** For m_h → ∞ the valence band is flat and Δ = E_F. For m_h = m_e the opening case returns, Δ = 2E_F. At fixed masses Δ grows as n^(2/3), so ten times the density gives 10^(2/3) ≈ 4.6 times the shift.

**Remark 2 (p-type crystal).** Let the conduction band be empty and let holes of density p occupy the top of the single valence band. Now the initial state is the restriction: it is filled only for k > (3π²p)^(1/3). The cost W(k) is unchanged, so the same theorem holds with p in place of n. The parts exchange roles: the valence term is the hole Fermi energy, and the conduction term is the height of the conduction band at the hole Fermi wavevector.

**The shape of the edge**

**Proposition 1.** The number of allowed transitions per unit volume and unit photon energy is zero for ħω < E_opt. Above E_opt it is

J(ħω) = (1/2π²)(2m_r/ħ²)^(3/2) (ħω − E_g)^(1/2)

Proof. First ignore blocking. Transitions costing less than ħω lie in a sphere whose radius K follows from W(K) = ħω:

K = [2m_r(ħω − E_g)/ħ²]^(1/2)

By the counting of Lemma 1 their density, with both spins, is

K³/(3π²) = (1/3π²)(2m_r/ħ²)^(3/2)(ħω − E_g)^(3/2)

Differentiating with respect to ħω brings down a factor 3/2, and (3/2)/(3π²) = 1/(2π²). This gives J. Blocking removes the transitions with k < k_F, which are those with ħω < E_opt, and leaves the rest untouched. ∎

At the edge (ħω − E_g)^(1/2) = ħk_F/(2m_r)^(1/2), so J starts with a jump of height

J(E_opt) = (1/2π²)(2m_r/ħ²)k_F = m_r k_F/(π²ħ²)

In the undoped crystal J starts from zero as a square root. In this model doping cuts off the lower part of that curve and does not slide the whole curve upward. Fitting a square root that starts at E_opt would therefore use the wrong shape.

**Proposition 2 (no conservation of k).** If disorder lets an electron go from any filled valence state to any empty conduction state, with the other assumptions unchanged, absorption can begin at E_g + E_F.

Proof. The initial and final wavevectors are now independent. The lowest empty conduction state has energy E_g + E_F, the highest filled valence state has energy 0, and the smallest difference is E_g + E_F. ∎

The valence part of the shift thus depends on the selection rule. Weak disorder can therefore add a weak tail between E_g + E_F and E_opt, below the main edge.

**A count in a finite box**

The statements can be tested by filling discrete states and searching for the cheapest transition. With the GaN values of the next section and 172,800 electrons, the search gives a vertical shift of 0.4700 eV, against 0.4714 eV from the theorem. With independent wavevectors it gives 0.3917 eV, against E_F = 0.3928 eV. Both lie 0.3 % low: the first empty k in this box is slightly smaller than k_F.

The edge shape can be tested too. Between E_opt and E_g + 1.3Δ, Proposition 1 predicts a density of transitions

n(1.3^(3/2) − 1) = 0.0482 nm⁻³

because K³ is proportional to (ħω − E_g)^(3/2) and equals 3π²n at the edge. The count gives 0.04805 nm⁻³.

A second box, with n = 0.03 nm⁻³, m_e = 0.35 m_0, m_h = 0.6 m_0 and 120,000 electrons, gives shifts of 0.1590 eV with k conserved and 0.1005 eV without. To the accuracy of these rounded values their ratio is 1.58, as the theorem requires: 1 + 0.35/0.6 ≈ 1.58. Both searches end at the same first empty k, so the finite size of the box cancels in the ratio.

**Worked example: heavily doped n-type GaN**

Regrown ohmic contacts of GaN radio-frequency transistors use very heavily doped n-type material. Rough typical values are E_g = 3.4 eV, m_e = 0.20 m_0, m_h = 1.0 m_0 and n = 10²⁰ cm⁻³, where m_0 is the free-electron mass. Here n is the density of free electrons, which can be smaller than that of the donors.

Since 1 cm³ = 10²¹ nm³, n = 0.100 nm⁻³. Then

k_F = (3π² × 0.100 nm⁻³)^(1/3) = 1.436 nm⁻¹

With ħ²/(2m_0) = 0.0381 eV nm², the two parts are

E_F = 0.0381 × 1.436²/0.20 = 0.393 eV

valence part = 0.0381 × 1.436²/1.0 = 0.079 eV

Their sum is Δ = 0.471 eV, and

E_opt = 3.40 + 0.47 = 3.87 eV

The edge moves from 365 nm to 320 nm in wavelength. The valence part is one sixth of the shift. If the whole shift were read as E_F, the inferred density would be too large by a factor 1.2^(3/2) ≈ 1.3. These two figures belong to the round value m_h = 1.0 m_0. Wurtzite GaN has three valence bands, and common six-band k·p parameter sets give the top one a mass of about 1.7 to 2.0 m_0 at this k_F. The valence part is then 0.04 to 0.05 eV, about one tenth of the shift, and the factor is about 1.2.

With the masses and the gap held fixed, the shift is 0.10 eV at 10¹⁹ cm⁻³, 0.21 eV at 3 × 10¹⁹ cm⁻³ and 0.75 eV at 2 × 10²⁰ cm⁻³.

The picture of a filled band needs donor states that overlap. Their effective Bohr radius, for a static dielectric constant of 9, is a_B* = 2.4 nm. This gives n^(1/3)a_B* = 1.1, well above the rough limit 0.25 for metallic behaviour.

**Remark 3 (the gap does not stay rigid).** Of the corrections estimated here, the largest comes from (A3). An added charge repels or attracts the free electrons and so surrounds itself with a screening cloud that lowers its energy. In the Thomas–Fermi approximation the potential energy between two unit charges of equal sign changes from g/r to (g/r)exp(−κr), where g = e²/(4πε₀ε) and

κ² = 4πg dn/dE_F = 4πg · 3n/(2E_F)

The last step uses n ∝ E_F^(3/2). The cloud's part of the potential energy at the charge itself is

lim r→0 of (g/r)[exp(−κr) − 1] = −gκ

The cloud grows in proportion to the charge. Building the charge up from zero therefore gives half this value, −gκ/2. The electron and the hole, taken as static and far apart, together gain gκ.

The added electron also has an exchange energy with the conduction electrons of its own spin. For an electron at k_F its magnitude is

X = g ∫ d³q/(2π)³ · 4π/(|**k** − **q**|² + κ²), over q < k_F

Set **p** = **k** − **q** and let μ be the cosine of the angle between **p** and **k**. The condition q < k_F becomes p < 2k_Fμ with 0 < μ < 1. The azimuthal integral gives 2π, and the prefactor is 4π · 2π/(8π³) = 1/π. Writing p²/(p² + κ²) = 1 − κ²/(p² + κ²), the integral over p gives

X = (g/π) ∫₀¹ dμ [2k_Fμ − κ arctan(2k_Fμ/κ)]

Integration by parts gives ∫₀¹ arctan(aμ)dμ = arctan a − ln(1 + a²)/(2a). With a = 2k_F/κ,

X = (g/π)[k_F − κ arctan(2k_F/κ) + (κ²/4k_F) ln(1 + 4k_F²/κ²)]

For the static dielectric constant 9.0, κ = 0.88 nm⁻¹, the clouds give 0.140 eV and exchange 0.033 eV. The narrowing is 0.17 eV, and the net shift falls to 0.30 eV. For a high-frequency constant of 5.3, which leaves out the response of the lattice, the narrowing is 0.36 eV and the net shift 0.12 eV.

These are two estimates and not bounds. They treat moving carriers as static, use a long-wavelength approximation although κ is 0.6 to 0.8 of k_F, and omit the scattering by donors and exchange between the bands. They amount to 37 % or 75 % of the rigid-band shift, and within the same model they are too high, because the Thomas–Fermi form overstates screening at short wavelength. The exchange-correlation chemical potential of the uniform electron gas gives 0.079 or 0.137 eV for the electron, in place of 0.103 or 0.201 eV. A random-phase self-energy gives 0.052 or 0.107 eV for the hole, in place of 0.070 or 0.155 eV. The narrowing is then 0.13 or 0.24 eV, which is 28 % or 52 % of the shift and still a leading effect. The plasmon energy, about 0.3 eV, lies well above the optical phonon energy of about 0.09 eV, which favours the high-frequency constant for the response of the electron gas.

**Remark 4 (curvature of the conduction band).** Away from the minimum the band is not parabolic. A two-band model couples the band edges by a term Pk, and its energies ε obey

ε(ε − E_g) = P²k²

Set ε = E_g + E, so that E(E_g + E) = P²k². At small k this must reduce to E = ħ²k²/(2m_e), hence P² = ħ²E_g/(2m_e) and

E(1 + E/E_g) = ħ²k²/(2m_e)

At k_F the right side is the parabolic E_F. The positive root is

E = (E_g/2)[(1 + 4E_F/E_g)^(1/2) − 1] = 0.356 eV

This is 0.037 eV below the parabolic value. The model assigns all of 1/m_e to the coupling. Adding the free-electron term ħ²k²/(2m_0) to both bands, with P reduced to keep m_e, changes the lowering to 0.025 eV. The other bands, which the model omits, would change the number again.

**Remark 5 (room temperature).** At 300 K, k_BT = 0.0259 eV. At fixed density the leading thermal correction is n ∝ μ_c^(3/2)[1 + (π²/8)(k_BT/μ_c)²], where μ_c is the chemical potential measured from the conduction minimum. Solving to second order in temperature gives

μ_c ≈ E_F − π²(k_BT)²/(12E_F)

The change is −1.4 meV, which is negligible here. The blurring is not. The probability that a conduction state is empty rises from 0.1 to 0.9 as its energy goes from μ_c − k_BT ln 9 to μ_c + k_BT ln 9. A change in conduction energy changes the photon energy 1 + m_e/m_h times as much, so the width is

2 ln 9 · k_BT(1 + m_e/m_h) = 0.14 eV

The jump of Proposition 1 becomes a slope, and a quoted edge then depends on how it is read off.

**Remark 6 (anisotropic holes).** Suppose the hole mass depends on direction while the conduction band stays isotropic. Along each direction the cost still rises with k, so the threshold in that direction lies at k_F, with the hole mass of that direction. Absorption starts where the hole is heaviest, provided the transition is allowed there. For an illustrative range from 0.5 to 2.0 m_0 the shifts run from 0.55 to 0.43 eV, and the edge is spread over 0.12 eV.

**Remark 7 (photon wavevector and attraction).** A photon of wavevector **q** lifts an electron from the valence state at **k** − **q** to the conduction state at **k**, so the hole energy is ħ²|**k** − **q**|²/(2m_h). For q < k_F the cost is least when **k** is parallel to **q** and k = k_F: for given k this makes |**k** − **q**| = k − q as small as possible, and both energies then rise with k. The edge changes by

(ħ²/2m_h)[(k_F − q)² − k_F²] = −(ħ²/2m_h)(2k_Fq − q²)

With a rough refractive index of 2.5, q = 0.049 nm⁻¹ and the change is −5 meV. This justifies the neglect of q in (A4), but not the conservation of **k** itself. For 10²⁰ cm⁻³ screened ionized donors and the static dielectric constant, a second-order Born estimate gives the electron at k_F a collision width of about 0.07 eV. For the hole it gives a width several times the valence part of 0.079 eV; the estimate is then no longer reliable, but it shows that the disorder is not weak for the hole.

The attraction between the excited electron and the hole has a scale set by the exciton binding energy without free carriers. This is the hydrogen energy with mass m_r and dielectric constant 9, or 0.028 eV. It is a scale and not a computed shift of the edge.

**The model beside a real contact layer**

The density and electron mass are representative of heavily doped GaN and the hole mass is a round value, but the rigid-band edge of 3.87 eV is not a prediction of a measured edge. Among the shifts estimated here, the failure of the rigid gap gives the largest, and donor scattering weakens the selection rule on which the valence part depends. By the estimates of Remark 3, narrowing alone would put the edge near 3.70 eV or 3.52 eV, depending on the dielectric constant, or near 3.74 eV or 3.63 eV with the refined values. Nonparabolicity lowers it further, while room temperature broadens it by about 0.1 eV and donor scattering adds to this. The mass range of Remark 6 is only illustrative: in common k·p parameter sets the top valence band of GaN varies by less than 0.01 eV with direction at this k_F.

This matters when an optical edge is used to find the electron density. The theorem inverts to

n = (1/3π²)(2m_rΔ/ħ²)^(3/2)

so n is proportional to Δ^(3/2) at fixed masses. If the net shift were 0.30 eV and were read as a rigid-band shift, the inferred density would be (0.298/0.471)^(3/2) ≈ 0.5 of the true one. With the net shift of 0.12 eV it would be about one eighth of the true one. The refined narrowings of 0.13 and 0.24 eV give about 0.6 and one third. For such a layer the formula alone does not give a reliable density. The gap narrowing must be known for the material, and the shape of the bands matters too: even with the narrowing known, ignoring the 0.025 to 0.037 eV of Remark 4 would make the inferred density about 8 to 12 % too low. An independent electrical measurement can check the result. The full set of values is in the numerical output.

Calculated quantities

```
gap E_g = 3.40 eV
masses m_e, m_h = 0.20, 1.00 m_0
reduced mass m_r = 0.1667 m_0
density n = 1.0e+20 cm^-3 = 0.100 nm^-3
hbar^2/2m_0 = 0.038100 eV nm^2
Fermi wavevector k_F = 1.4360 nm^-1
conduction part E_F = 0.3928 eV
valence part = 0.0786 eV
total shift = 0.4714 eV
valence share of shift = 16.67 %
vertical edge E_opt = 3.8714 eV
edge without k conservation = 3.7928 eV
wavelength at E_g = 364.7 nm
wavelength at E_opt = 320.3 nm
n = 1e+19 cm^-3: E_F 0.0846, shift 0.1016 eV
n = 3e+19 cm^-3: E_F 0.1760, shift 0.2112 eV
n = 1e+20 cm^-3: E_F 0.3928, shift 0.4714 eV
n = 2e+20 cm^-3: E_F 0.6235, shift 0.7482 eV
box 1: vertical shift = 0.4700 eV
box 1: any-k shift = 0.3917 eV
box 1: transitions counted = 0.04805 nm^-3
box 1: transitions from formula = 0.04822 nm^-3
box 2: vertical shift = 0.1590 eV
box 2: any-k shift = 0.1005 eV
box 2: transitions counted = 0.01448 nm^-3
box 2: transitions from formula = 0.01447 nm^-3
temperature = 300 K, k_B T = 0.02585 eV
chemical potential change = -0.00141 eV
10-90 % width in photon energy = 0.1363 eV
two-band conduction energy = 0.3556 eV
nonparabolic change = -0.0372 eV
static eps = 9.0: kappa = 0.8762 nm^-1
  clouds 0.1402 eV, exchange 0.0330 eV
  narrowing 0.1732 eV, net shift 0.2982 eV
high-freq eps = 5.3: kappa = 1.1418 nm^-1
  clouds 0.3102 eV, exchange 0.0455 eV
  narrowing 0.3558 eV, net shift 0.1156 eV
shift for m_h = 0.5 m_0: 0.5499 eV
shift for m_h = 2.0 m_0: 0.4321 eV
refractive index = 2.5
photon wavevector = 0.0490 nm^-1
edge change from photon wavevector = -0.0053 eV
exciton binding scale = 0.0280 eV
donor Bohr radius a_B* = 2.381 nm
n^(1/3) a_B* = 1.105 (rough metallic limit 0.25)
```
